# Variance of a random-phase stochastic trace estimate: a numerical check

```python
# Result under test: for a Hermitian matrix A and vectors with independent
# uniform random phases, xi_i = exp(i phi_i), the estimate
#     T_R = (1/R) sum_r <r|A|r>
# has mean Tr A and variance (1/R) sum_{i != j} |A_ij|^2 (ordered pairs).
# Symbols: R number of vectors, N matrix dimension, q = <r|A|r> one sample.
# Lattice example: H = -t (nearest-neighbour hopping) + random site energies,
# A = Gaussian of width sigma in (E - H); energies in units of the hopping t.
import itertools
import math
import numpy as np
import scipy.sparse as sp

rng = np.random.default_rng(12345)


def offdiag_sum(B):
    """Sum of squared moduli of the off-diagonal elements."""
    return float(np.sum(np.abs(B - np.diag(np.diag(B)))**2))


def samples(B, vectors):
    """<r|B|r> for every row r of vectors."""
    return np.sum((vectors.conj() @ B) * vectors, axis=1)


def all_vectors(alphabet, n):
    return np.array(list(itertools.product(alphabet, repeat=n)))


def roots(m):
    return np.exp(2j * np.pi * np.arange(m) / m)


def mean_var(q):
    mean = np.mean(q)
    return mean, float(np.mean(np.abs(q - mean)**2))


# ---------- exact phase averages for small matrices ----------
# The squared estimate has harmonics up to 2 in each phase, so an equally
# spaced rule with 3 or more points integrates over the phases exactly.
hand = np.array([[1, 2, 1j], [2, 0, 1 - 1j], [-1j, 1 + 1j, 3]])
G = rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5))
big = (G + G.conj().T) / 2
for M in (hand, big):
    for m in (3, 4, 5):
        mean, var = mean_var(samples(M, all_vectors(roots(m), len(M))))
        assert abs(mean - np.trace(M)) < 1e-10
        assert abs(var - offdiag_sum(M)) < 1e-9
    _, var = mean_var(samples(M, all_vectors([1.0, -1.0], len(M))))
    real_off = offdiag_sum(M.real)
    assert abs(var - 2 * real_off) < 1e-9

hand_mean, hand_phase = mean_var(samples(hand, all_vectors(roots(5), 3)))
_, hand_sign = mean_var(samples(hand, all_vectors([1.0, -1.0], 3)))

# averages over R independent vectors: enumerate the product measure
q1 = samples(hand, all_vectors(roots(3), 3)).real
pair = (q1[:, None] + q1[None, :]) / 2
triple = (q1[:, None, None] + q1[None, :, None] + q1[None, None, :]) / 3
var_R2, var_R3 = pair.var(), triple.var()
assert abs(var_R2 - offdiag_sum(hand) / 2) < 1e-10
assert abs(var_R3 - offdiag_sum(hand) / 3) < 1e-10

# complex Gaussian components with E|xi|^2 = 1, by Gauss-Hermite quadrature
x, w = np.polynomial.hermite.hermgauss(3)
points = all_vectors(x, 6)
weights = np.prod(all_vectors(w, 6), axis=1) / np.pi**3
qg = samples(hand, points[:, :3] + 1j * points[:, 3:]).real
gauss_mean = weights @ qg
hand_gauss = weights @ (qg - gauss_mean)**2
assert abs(gauss_mean - np.trace(hand).real) < 1e-10
assert abs(hand_gauss - np.trace(hand @ hand).real) < 1e-9

# imaginary off-diagonal elements: signs are noiseless, phases are not
imag = np.diag([1.0, 2.0, 3.0]) + 1j * np.array(
    [[0, 1, 2], [-1, 0, 1], [-2, -1, 0]])
_, imag_sign = mean_var(samples(imag, all_vectors([1.0, -1.0], 3)))
_, imag_phase = mean_var(samples(imag, all_vectors(roots(3), 3)))
assert imag_sign < 1e-12 and imag_phase > 1.0

# change of basis: the variance changes and vanishes in the eigenbasis
U, _ = np.linalg.qr(rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5)))
rotated = U.conj().T @ big @ U
_, var_rot = mean_var(samples(rotated, all_vectors(roots(3), 5)))
invariant = np.sum(np.linalg.eigvalsh(big)**2)
assert abs(var_rot - (invariant - np.sum(np.diag(rotated).real**2))) < 1e-9
assert abs(var_rot - offdiag_sum(big)) > 1e-3
_, V = np.linalg.eigh(big)
_, var_eig = mean_var(samples(V.conj().T @ big @ V, all_vectors(roots(3), 5)))
assert var_eig < 1e-20

# non-Hermitian matrix: complex estimate, and its real part alone
qn = samples(G, all_vectors(roots(5), 5))
assert abs(mean_var(qn)[1] - offdiag_sum(G)) < 1e-9
assert abs(qn.real.var() - offdiag_sum((G + G.conj().T) / 2)) < 1e-9

# ---------- density of states of a disordered square lattice ----------
LX, LY, W, E, SIGMA = 16, 17, 2.0, 1.0, 0.3


def ring(n):
    shift = sp.csr_matrix(np.roll(np.eye(n), 1, axis=1))
    return shift + shift.T


def lattice(lx, ly):
    hop = sp.kron(ring(lx), sp.identity(ly)) + sp.kron(sp.identity(lx), ring(ly))
    site = rng.uniform(-W / 2, W / 2, lx * ly)
    return (sp.diags(site) - hop).tocsr()


def gaussian(energy, sigma):
    return np.exp(-(E - energy)**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


def spectral_matrix(eigensystem, sigma):
    values, vecs = eigensystem
    return (vecs * gaussian(values, sigma)) @ vecs.T


H = lattice(LX, LY)
N = H.shape[0]
eigensystem = np.linalg.eigh(H.toarray())
A = spectral_matrix(eigensystem, SIGMA)
trace = float(np.sum(gaussian(eigensystem[0], SIGMA)))
var_one = offdiag_sum(A)
diag_part = float(np.sum(np.diag(A)**2))

# sparse Chebyshev recursion applied to random-phase vectors (columns)
ORDER, SAMPLES = 120, 4000
scale = 1.01 * (4 + W / 2)          # bound on |eigenvalue| from row sums
theta = np.pi * (np.arange(1024) + 0.5) / 1024
f = gaussian(scale * np.cos(theta), SIGMA)
coef = np.array([2 * np.mean(f * np.cos(n * theta)) for n in range(ORDER + 1)])
coef[0] /= 2
Hs = (H / scale).tocsr()
v = np.exp(2j * np.pi * rng.random((N, SAMPLES)))
previous, current = v, Hs @ v
result = coef[0] * previous + coef[1] * current
for n in range(2, ORDER + 1):
    previous, current = current, 2 * (Hs @ current) - previous
    result += coef[n] * current
q = np.sum(v.conj() * result, axis=0).real
q_dense = samples(A, v.T).real
truncation = float(np.max(np.abs(q - q_dense)))
assert truncation < 1e-6


def variance_and_error(data):
    d = data - data.mean()
    m2, m4 = np.mean(d**2), np.mean(d**4)
    return float(data.var(ddof=1)), float(np.sqrt((m4 - m2**2) / len(data)))


mc_var, mc_err = variance_and_error(q)
assert abs(mc_var - var_one) < 5 * mc_err
assert abs(q.mean() - trace) < 5 * np.sqrt(var_one / SAMPLES)
signs = rng.choice([-1.0, 1.0], size=(SAMPLES, N))
sign_var, sign_err = variance_and_error(samples(A, signs))
assert abs(sign_var - 2 * var_one) < 5 * sign_err

# one practical run with few vectors
R = 20
run_mean = q[:R].mean()
run_error = q[:R].std(ddof=1) / np.sqrt(R)
predicted_error = np.sqrt(var_one / R)
relative_one = np.sqrt(var_one) / trace
needed = math.ceil((relative_one / 0.01)**2)
bound = np.sqrt(np.max(gaussian(eigensystem[0], SIGMA)) / trace)
assert relative_one <= bound


# disorder samples, broadening and system size
def ensemble(lx, ly, count):
    rows = []
    for _ in range(count):
        es = np.linalg.eigh(lattice(lx, ly).toarray())
        row = []
        for s in (SIGMA, SIGMA / 2):
            B = spectral_matrix(es, s)
            row += [np.trace(B), offdiag_sum(B)]
        rows.append(row)
    return np.array(rows)


small = ensemble(LX, LY, 20)
large = ensemble(2 * LX, 2 * LY, 2)
rel_small = np.sqrt(small[:, 1].mean()) / small[:, 0].mean()
rel_large = np.sqrt(large[:, 1].mean()) / large[:, 0].mean()
rel_narrow = np.sqrt(small[:, 3].mean()) / small[:, 2].mean()
disorder_spread = small[:, 0].std(ddof=1) / small[:, 0].mean()
broadening_shift = small[:, 2].mean() / small[:, 0].mean() - 1
# finite-size and disorder scatter of the few samples: allow 10 percent
assert abs(rel_small / rel_large / 2 - 1) < 0.10

print("3x3 matrix: rows", *[str(list(row)) for row in hand])
print(f"3x3 trace (mean of estimate): {hand_mean.real:.4f}")
print(f"3x3 variance, random phases, R=1: {hand_phase:.4f}")
print(f"3x3 variance, random phases, R=2: {var_R2:.4f}")
print(f"3x3 variance, random phases, R=3: {var_R3:.4f}")
print(f"3x3 variance, random signs, R=1: {hand_sign:.4f}")
print(f"3x3 variance, complex Gaussian, R=1: {hand_gauss:.4f}")
print(f"imaginary off-diagonal 3x3: variance signs {imag_sign:.4f}, "
      f"phases {imag_phase:.4f}")
print(f"5x5 variance in first basis: {offdiag_sum(big):.4f}")
print(f"5x5 variance in rotated basis: {var_rot:.4f}")
print(f"lattice: {LX} x {LY} sites, N = {N}")
print(f"disorder width: {W} t; energy: {E} t; broadening: {SIGMA} t")
print(f"Chebyshev order: {ORDER}; half-width of scaled band: {scale:.3f} t")
print(f"exact trace (density of states): {trace:.4f} 1/t")
print(f"density of states per site: {trace / N:.5f} 1/t")
print(f"Tr A^2: {var_one + diag_part:.4f} 1/t^2")
print(f"diagonal part of Tr A^2: {diag_part:.4f} 1/t^2")
print(f"off-diagonal sum = predicted variance, R=1: {var_one:.4f} 1/t^2")
print(f"number of test samples: {SAMPLES}")
print(f"sampled variance, phases: {mc_var:.3f} +- {mc_err:.3f} 1/t^2")
print(f"sampled variance, signs: {sign_var:.3f} +- {sign_err:.3f} 1/t^2")
print(f"mean of all phase samples: {q.mean():.4f} 1/t")
print(f"predicted standard error of that mean: "
      f"{np.sqrt(var_one / SAMPLES):.4f} 1/t")
print(f"run with R = {R}: estimate {run_mean:.3f} 1/t")
print(f"run: actual error {run_mean - trace:.3f} 1/t")
print(f"run: standard error from its own data {run_error:.3f} 1/t")
print(f"run: predicted standard error {predicted_error:.3f} 1/t")
print(f"relative standard error, R=1: {100 * relative_one:.2f} %")
print(f"upper bound on it from norm and trace: {100 * bound:.2f} %")
print(f"vectors needed for 1 % standard error: {needed}")
print(f"largest truncation error of one sample: {truncation:.1e} 1/t")
print(f"spread of trace between 20 disorder samples: "
      f"{100 * disorder_spread:.2f} %")
print(f"halved broadening: mean trace shifts by {100 * broadening_shift:.2f} %")
print(f"ensemble relative error, R=1: {100 * rel_small:.2f} %")
print(f"same with halved broadening: {100 * rel_narrow:.2f} %")
print(f"same with 4 N sites (2 samples): {100 * rel_large:.2f} %")
print(f"ratio of relative errors, N to 4 N: {rel_small / rel_large:.3f}")
print("all good")
```

Printed output:

```
3x3 matrix: rows [np.complex128(1+0j), np.complex128(2+0j), np.complex128(1j)] [np.complex128(2+0j), np.complex128(0j), np.complex128(1-1j)] [np.complex128(-0-1j), np.complex128(1+1j), np.complex128(3+0j)]
3x3 trace (mean of estimate): 4.0000
3x3 variance, random phases, R=1: 14.0000
3x3 variance, random phases, R=2: 7.0000
3x3 variance, random phases, R=3: 4.6667
3x3 variance, random signs, R=1: 20.0000
3x3 variance, complex Gaussian, R=1: 24.0000
imaginary off-diagonal 3x3: variance signs 0.0000, phases 12.0000
5x5 variance in first basis: 24.0946
5x5 variance in rotated basis: 21.4098
lattice: 16 x 17 sites, N = 272
disorder width: 2.0 t; energy: 1.0 t; broadening: 0.3 t
Chebyshev order: 120; half-width of scaled band: 5.050 t
exact trace (density of states): 40.0656 1/t
density of states per site: 0.14730 1/t
Tr A^2: 37.1956 1/t^2
diagonal part of Tr A^2: 6.5308 1/t^2
off-diagonal sum = predicted variance, R=1: 30.6648 1/t^2
number of test samples: 4000
sampled variance, phases: 30.274 +- 0.696 1/t^2
sampled variance, signs: 61.416 +- 1.475 1/t^2
mean of all phase samples: 40.1844 1/t
predicted standard error of that mean: 0.0876 1/t
run with R = 20: estimate 41.655 1/t
run: actual error 1.589 1/t
run: standard error from its own data 1.590 1/t
run: predicted standard error 1.238 1/t
relative standard error, R=1: 13.82 %
upper bound on it from norm and trace: 18.21 %
vectors needed for 1 % standard error: 192
largest truncation error of one sample: 5.8e-11 1/t
spread of trace between 20 disorder samples: 1.26 %
halved broadening: mean trace shifts by -6.41 %
ensemble relative error, R=1: 13.77 %
same with halved broadening: 21.24 %
same with 4 N sites (2 samples): 6.94 %
ratio of relative errors, N to 4 N: 1.983
all good
```
